# Why an ultrathin amorphous oxide can be favoured over its crystal: verification in Python

```python
# RESULT UNDER TEST: at equal oxide amount n (formula units per area), a uniform
# amorphous film has lower free energy than a crystalline one when
#     n < n_star = boundary_gap / bulk_cost,
# bulk_cost    = free energy of glass minus crystal, per formula unit (> 0)
# boundary_gap = (surface + interface energy) of crystal minus that of glass.
# Also tested: why missing bonds alone are not enough, when disorder lowers an
# interface energy, rival layered and patchy films, and the nucleation barrier.
# Units: eV, angstrom (A), K. Material inputs are rough values for Cr2O3 on Cr.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solveh_banded
from scipy.optimize import brentq, minimize_scalar

kB = sc.k / sc.e
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e10      # e^2/(4 pi eps0), eV A
to_J_m2 = sc.e * 1e20                                 # eV/A^2 -> J/m^2

# ---------- 1. Explicit bond counts in simple cubic films ----------
rng = np.random.default_rng(7)


def lattice_film(layers, filling, bonus):
    """Atoms and energy per surface site; energy unit is one bond."""
    side = 300
    occ = rng.random((layers, side, side)) < filling
    bonds = sum((occ & np.roll(occ, 1, axis=ax)).sum() for ax in (1, 2))
    bonds += (occ[1:] & occ[:-1]).sum()
    outer = occ[0].sum() + occ[-1].sum()
    return occ.sum() / side**2, -(bonds + bonus * outer) / side**2


crystal = np.array([(0.0, 0.0)] + [lattice_film(L, 1.1, 0.0) for L in range(1, 10)])
filling, bonus = 0.9, 0.4


def glass_minus_crystal(extra):
    films = np.array([lattice_film(L, filling, extra) for L in range(1, 9)])
    return films[:, 0], films[:, 1] - np.interp(films[:, 0], crystal[:, 0], crystal[:, 1])


amount_plain, diff_plain = glass_minus_crystal(0.0)
assert np.all(diff_plain > 0)                         # missing bonds never win
slope, intercept = np.polyfit(amount_plain[1:], diff_plain[1:], 1)
plain_formula = (1 + filling) / 3
assert abs(-intercept / slope - plain_formula) < 0.06  # sampling noise
amount_b, diff_b = glass_minus_crystal(bonus)
crossing_counted = np.interp(0.0, diff_b[1:], amount_b[1:])
crossing_formula = (1 - filling**2 + 2 * filling * bonus) / (3 * (1 - filling))
assert abs(crossing_counted - crossing_formula) < 0.06

# ---------- 2. Row of atoms adapting to a substrate potential ----------
spacing, spring, anchor, spread = 2.5, 5.0, 2.0, 0.3
g_decay = brentq(lambda g: g + 1 / g - 2 - anchor / spring, 1e-6, 1 - 1e-9)


def relaxed_gain(depth, misfit, disorder):
    """Energy gain per atom from full nonlinear relaxation."""
    count = 200000
    q = 2 * np.pi * (1 + misfit) / spacing
    steps = spacing + disorder * np.random.default_rng(11).standard_normal(count)
    phase = np.mod(q * np.cumsum(steps), 2 * np.pi)
    u = np.zeros(count)
    neighbours = np.full(count, 2.0)
    neighbours[[0, -1]] = 1.0
    for _ in range(60):
        grad = anchor * u + depth * q * np.sin(phase + q * u)
        stretch = np.diff(u)
        grad[:-1] -= spring * stretch
        grad[1:] += spring * stretch
        if np.max(np.abs(grad)) < 1e-9:
            break
        band = np.full((2, count), -spring)
        band[1] = anchor + spring * neighbours + depth * q**2 * np.cos(phase + q * u)
        u -= solveh_banded(band, grad)
    assert np.max(np.abs(grad)) < 1e-9
    won = depth * np.sum(np.cos(phase + q * u) - np.cos(phase))
    paid = anchor / 2 * np.sum(u**2) + spring / 2 * np.sum(np.diff(u)**2)
    return (won - paid) / count


def phase_memory(misfit, disorder):
    return np.exp(-(2 * np.pi * (1 + misfit) / spacing * disorder)**2 / 2)


def gain_formula(depth, misfit, disorder):
    q = 2 * np.pi * (1 + misfit) / spacing
    t = g_decay * phase_memory(misfit, disorder)
    stiffness = np.sqrt(anchor * (anchor + 4 * spring))
    kernel = (1 - t**2) / (1 - 2 * t * np.cos(q * spacing) + t**2)
    return (depth * q)**2 / (4 * stiffness) * kernel


def disorder_condition(misfit):
    r = phase_memory(misfit, spread)
    bound = (g_decay + g_decay * r) / (1 + g_decay**2 * r)
    return np.cos(2 * np.pi * (1 + misfit)) - bound


misfit_limit = brentq(disorder_condition, 0.01, 0.25)
for misfit, disorder_wins in ((misfit_limit - 0.04, False), (misfit_limit + 0.04, True)):
    pair = [relaxed_gain(0.02, misfit, d) for d in (0.0, spread)]
    for value, d in zip(pair, (0.0, spread)):
        # finite sample of random spacings: about one percent noise
        assert abs(value / gain_formula(0.02, misfit, d) - 1) < 0.03
    assert (pair[1] > pair[0]) == disorder_wins
row_depth, row_misfit = 0.15, 0.22
row_crystal = relaxed_gain(row_depth, row_misfit, 0.0)
row_glass = relaxed_gain(row_depth, row_misfit, spread)
assert row_glass > row_crystal

# ---------- 3. Rough Cr2O3-on-Cr example ----------
enthalpy_cost, entropy_gain, temperature = 0.40, 1.0e-4, 300.0
volume_glass, volume_crystal = 53.0, 48.0
surface_c, surface_a, interface_c, interface_a = 0.100, 0.075, 0.060, 0.035
wall = 0.030                                          # glass/crystal boundary


def bulk_cost(T):
    return enthalpy_cost - T * entropy_gain


def energy_glass(n, T=temperature):
    return n * bulk_cost(T) + surface_a + interface_a


def energy_crystal(n, strain_cost=0.0):
    return n * strain_cost + surface_c + interface_c


cost = bulk_cost(temperature)
gap = surface_c + interface_c - surface_a - interface_a
n_star = brentq(lambda n: energy_glass(n) - energy_crystal(n), 0, 10)
assert abs(n_star - gap / cost) < 1e-9
h_star = volume_glass * n_star
h_low = volume_glass * (gap - 0.04) / cost
h_high = volume_glass * (gap + 0.04) / cost


# Layered rivals: crystal core, with or without an amorphous skin on each side
def best_layered(n, wall_energy):
    skins = np.linspace(0, n, 201)
    top, bottom = np.meshgrid(skins, skins)
    side_top = np.where(top > 0, wall_energy, surface_c - surface_a)
    side_bottom = np.where(bottom > 0, wall_energy, interface_c - interface_a)
    total = surface_a + interface_a + (top + bottom) * cost + side_top + side_bottom
    return np.min(total[top + bottom < n * (1 - 1e-9)])


for n in np.linspace(0.2, 4, 12) * n_star:
    two_phase = min(energy_glass(n), energy_crystal(n))
    assert best_layered(n, wall) >= two_phase - 1e-12
# control: with a cheap internal boundary the layered film does win
assert best_layered(2 * n_star, 0.01) < energy_crystal(2 * n_star) - 1e-3
h_bound = 2 * wall * volume_glass / cost
assert h_star < h_bound

# Lateral rivals: part of the area holds a thicker crystal patch
mean_amount = 0.8 * n_star
for patch_amount in np.array([0.5, 0.9, 1.1, 2.0, 5.0]) * n_star:
    for area in (0.02, 0.1, 0.15):
        rest = (mean_amount - area * patch_amount) / (1 - area)
        assert rest > 0
        split = area * energy_crystal(patch_amount) + (1 - area) * energy_glass(rest)
        change = (split - energy_glass(mean_amount)) / area
        assert abs(change - cost * (n_star - patch_amount)) < 1e-9
patch_gain = cost * (2 * n_star - n_star)
patch_height = 2 * n_star * volume_crystal
patch_radius = 2 * patch_height * surface_c / patch_gain

# Through-film crystal disc in an amorphous film above the critical amount
n_thick = 1.5 * n_star
h_thick = n_thick * volume_glass


def disc_energy(radius):
    drive = energy_crystal(n_thick) - energy_glass(n_thick)
    return np.pi * radius**2 * drive + 2 * np.pi * radius * h_thick * wall


top_of_barrier = minimize_scalar(lambda R: -disc_energy(R), bounds=(0, 200), method="bounded")
barrier = np.pi * (h_thick * wall)**2 / (cost * (n_thick - n_star))
assert abs(-top_of_barrier.fun / barrier - 1) < 1e-6

# ---------- 4. Sizes of neglected effects ----------
young, poisson, strain = 1.8, 0.3, 0.01
lame = young * poisson / ((1 + poisson) * (1 - 2 * poisson))
shear = young / (2 * (1 + poisson))
free_face = minimize_scalar(lambda ez: lame / 2 * (2 + ez)**2 + shear * (2 + ez**2))
biaxial = young / (1 - poisson)
assert abs(free_face.fun / biaxial - 1) < 1e-6
strain_cost = biaxial * strain**2 * volume_crystal
n_strained = brentq(lambda n: energy_glass(n) - energy_crystal(n, strain_cost), 0, 10)
shift_strain = n_strained / n_star - 1


def sheet(s):
    """Sum of r^-6 pairs from an atom to a plane at distance s.

    The in-plane radius is x*s, so the quadrature stays of order one.
    """
    return quad(lambda x: 2 * np.pi * x / (x * x + 1)**3, 0, np.inf)[0] / s**4


half_spaces = quad(lambda s: (s - 1) * sheet(s), 1, np.inf)[0]
assert abs(half_spaces / (np.pi**2 / (12 * np.pi)) - 1) < 1e-5
hamaker = 0.6
h_crystal = n_star * volume_crystal                   # thinner film, stronger pull
shift_dispersion = hamaker / (12 * np.pi * h_crystal**2) / gap

voltage, eps_glass, eps_crystal = 1.0, 10.0, 12.0


def voltage_energy(eps, h):
    return -eps * voltage**2 / (8 * np.pi * coulomb * h)


charged = minimize_scalar(
    lambda s: 2 * np.pi * coulomb * s**2 * h_star / eps_glass - s * voltage)
assert abs(charged.fun / voltage_energy(eps_glass, h_star) - 1) < 1e-6
shift_voltage = (voltage_energy(eps_crystal, h_crystal)
                 - voltage_energy(eps_glass, h_star)) / gap
field = voltage / h_star * 100                        # V/A -> MV/cm

layer_spacing = 2.3
shift_layer = layer_spacing / 2 / h_star
shift_hot = cost / bulk_cost(600.0) - 1

# ---------- Output ----------
print("LATTICE FILM (bond units)")
print(f"site filling {filling:.2f}, outer-atom bonus {bonus:.2f} bond")
print(f"n* missing bonds only, formula {plain_formula:.3f} layers")
print(f"n* with bonus, counted {crossing_counted:.2f} layers")
print(f"n* with bonus, formula {crossing_formula:.2f} layers")
print("ROW MODEL")
print(f"spacing {spacing:.2f} A, spacing spread {spread:.2f} A")
print(f"spring {spring:.1f}, anchoring {anchor:.1f} eV/A^2")
print(f"decay factor g {g_decay:.3f}")
print(f"misfit above which disorder wins {100*misfit_limit:.1f} %")
print(f"example: V {row_depth:.2f} eV, misfit {100*row_misfit:.0f} %")
print(f"gain, ordered row {1000*row_crystal:.2f} meV/atom")
print(f"gain, disordered row {1000*row_glass:.2f} meV/atom")
print(f"interface gap needed {1000*(interface_c-interface_a)*spacing**2:.0f} meV per a^2")
print("ROUGH Cr2O3 ON Cr: INPUTS")
print(f"enthalpy cost {enthalpy_cost:.2f} eV per formula unit")
print(f"entropy gain {entropy_gain:.1e} eV/K per formula unit")
print(f"volume glass {volume_glass:.0f}, crystal {volume_crystal:.0f} A^3")
print(f"surface: crystal {surface_c:.3f}, glass {surface_a:.3f} eV/A^2")
print(f"interface: crystal {interface_c:.3f}, glass {interface_a:.3f} eV/A^2")
print(f"glass/crystal boundary {wall:.3f} eV/A^2")
print("RESULTS")
print(f"bulk cost at {temperature:.0f} K {cost:.3f} eV per formula unit")
print(f"boundary gap {gap:.3f} eV/A^2 = {gap*to_J_m2:.2f} J/m^2")
print(f"critical amount n* {n_star:.4f} formula units/A^2")
print(f"critical thickness h* {h_star:.2f} A = {h_star/10:.2f} nm")
print(f"same amount as crystal {h_crystal:.2f} A")
print(f"h* range, boundaries +-0.01 each: {h_low:.1f} to {h_high:.1f} A")
print(f"upper bound on h* from skins {h_bound:.1f} A")
print(f"patch of 2 n*: gain {patch_gain:.3f} eV/A^2, height {patch_height:.1f} A")
print(f"patch radius that repays walls {patch_radius:.0f} A")
print(f"disc at 1.5 h* = {h_thick:.1f} A: radius {top_of_barrier.x:.1f} A")
print(f"disc barrier {barrier:.1f} eV = {barrier/(kB*temperature):.0f} kT")
print("NEGLECTED EFFECTS, shift of h*")
print(f"half a layer ({layer_spacing/2:.2f} A): +-{100*shift_layer:.0f} %")
print(f"heating to 600 K: {100*shift_hot:+.1f} %")
print(f"crystal strain {100*strain:.0f} %: {100*shift_strain:+.1f} %")
print(f"  Young {young:.1f} eV/A^3, Poisson {poisson:.1f}")
print(f"dispersion, A_H {hamaker:.1f} eV: at most {100*shift_dispersion:.1f} %")
print(f"voltage {voltage:.0f} V: {100*shift_voltage:+.1f} %, field {field:.0f} MV/cm")
print(f"  permittivity glass {eps_glass:.0f}, crystal {eps_crystal:.0f}")
print("PASS")
```

Output:

```
LATTICE FILM (bond units)
site filling 0.90, outer-atom bonus 0.40 bond
n* missing bonds only, formula 0.633 layers
n* with bonus, counted 3.02 layers
n* with bonus, formula 3.03 layers
ROW MODEL
spacing 2.50 A, spacing spread 0.30 A
spring 5.0, anchoring 2.0 eV/A^2
decay factor g 0.537
misfit above which disorder wins 11.3 %
example: V 0.15 eV, misfit 22 %
gain, ordered row 5.21 meV/atom
gain, disordered row 7.07 meV/atom
interface gap needed 156 meV per a^2
ROUGH Cr2O3 ON Cr: INPUTS
enthalpy cost 0.40 eV per formula unit
entropy gain 1.0e-04 eV/K per formula unit
volume glass 53, crystal 48 A^3
surface: crystal 0.100, glass 0.075 eV/A^2
interface: crystal 0.060, glass 0.035 eV/A^2
glass/crystal boundary 0.030 eV/A^2
RESULTS
bulk cost at 300 K 0.370 eV per formula unit
boundary gap 0.050 eV/A^2 = 0.80 J/m^2
critical amount n* 0.1351 formula units/A^2
critical thickness h* 7.16 A = 0.72 nm
same amount as crystal 6.49 A
h* range, boundaries +-0.01 each: 1.4 to 12.9 A
upper bound on h* from skins 8.6 A
patch of 2 n*: gain 0.050 eV/A^2, height 13.0 A
patch radius that repays walls 52 A
disc at 1.5 h* = 10.7 A: radius 12.9 A
disc barrier 13.1 eV = 505 kT
NEGLECTED EFFECTS, shift of h*
half a layer (1.15 A): +-16 %
heating to 600 K: +8.8 %
crystal strain 1 %: +3.5 %
  Young 1.8 eV/A^3, Poisson 0.3
dispersion, A_H 0.6 eV: at most 0.8 %
voltage 1 V: -2.5 %, field 14 MV/cm
  permittivity glass 10, crystal 12
PASS
```
